# Electron Transmission at a 1 eV Upward Step in a Resist Film: test program

```python
"""
Result under test: an electron of kinetic energy E = 2 eV inside a film meets
a sharp upward potential step U = 1 eV at normal incidence, with equal masses.
The transmitted fraction of the current is
    T = 4 k1 k2 / (k1 + k2)^2 = 12 sqrt(2) - 16, about 0.97,
k1, k2 = wave numbers before and after the step; R = 1 - T is the reflection.
With unequal masses the velocities k/m replace the wave numbers.
Internal calculations use atomic units (hbar = electron mass = charge = 1).
Independent roads: a moving wave packet, and a lattice Hamiltonian with open
ends in which no matching formula is imposed at the step.
"""
import numpy as np
from scipy import constants as const

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] / const.angstrom
E_EV, U_EV = 2.0, 1.0
E, U = E_EV / HARTREE, U_EV / HARTREE


def step_transmission(energy, step, m_in=1.0, m_out=1.0):
    """Derived formula, for energy above the step."""
    v_in = np.sqrt(2 * energy / m_in)
    v_out = np.sqrt(2 * (energy - step) / m_out)
    return 4 * v_in * v_out / (v_in + v_out) ** 2


def lattice_scattering(potential, h, energy, bond_mass=None):
    """Outgoing wave on the right, recurrence to the left.
    Returns T, R and the ratio of transmitted to incident density."""
    n = len(potential)
    mass = np.ones(n - 1) if bond_mass is None else bond_mass

    def bloch_phase(v, m):
        d = m * h * h * (energy - v)      # d = 1 - cos(k h)
        return 1 - d + 1j * np.sqrt(complex(d * (2 - d)))

    right = bloch_phase(potential[-1], mass[-1])
    left = bloch_phase(potential[0], mass[0])
    source = (2 * h * h * (energy - potential)).tolist()
    m = mass.tolist()
    psi, psi_next = 1.0 + 0j, complex(right)
    slope = (psi_next - psi) / m[-1]
    for j in range(n - 2, 0, -1):
        slope += source[j] * psi
        psi_next = psi
        psi = psi - m[j - 1] * slope
    incident = (psi_next - psi * np.conj(left)) / (2j * left.imag)
    reflected = psi - incident
    density = 1 / abs(incident) ** 2
    trans = density * (right.imag / m[-1]) / (left.imag / m[0])
    return trans, abs(reflected / incident) ** 2, density


# Main result from the formula
k1, k2 = np.sqrt(2 * E), np.sqrt(2 * (E - U))
r_amp = (k1 - k2) / (k1 + k2)
t_amp = 2 * k1 / (k1 + k2)
T = step_transmission(E, U)
R = r_amp ** 2
assert abs(T - (12 * np.sqrt(2) - 16)) < 1e-12
assert abs(R - (17 - 12 * np.sqrt(2))) < 1e-12

# Lattice Hamiltonian; the node on the step carries the mean potential
h = 0.02
x = h * np.arange(-500, 501)
V_sharp = U * np.where(np.arange(-500, 501) > 0, 1.0, 0.0)
V_sharp[500] = U / 2
T_lat, R_lat, density_lat = lattice_scattering(V_sharp, h, E)
T_back = lattice_scattering(V_sharp[::-1], h, E)[0]
assert abs(T_lat - T) < 2e-5 and abs(R_lat - R) < 2e-5
assert abs(density_lat - t_amp ** 2) < 1e-4
assert abs(T_back - T) < 2e-5

# Moving wave packet: count the probability found beyond the step
dx, n_grid, dt, n_steps = 0.5, 4096, 0.25, 6400
grid = dx * (np.arange(n_grid) - n_grid // 2 + 0.5)
k_grid = 2 * np.pi * np.fft.fftfreq(n_grid, dx)
sigma, start = 50.0, -300.0
psi = np.exp(-((grid - start) / (2 * sigma)) ** 2 + 1j * k1 * grid)
psi /= np.sqrt(np.sum(abs(psi) ** 2) * dx)
half_kick = np.exp(-0.5j * dt * U * (grid > 0))
drift = np.exp(-0.5j * dt * k_grid ** 2)
for _ in range(n_steps):
    psi = half_kick * np.fft.ifft(drift * np.fft.fft(half_kick * psi))
T_packet = np.sum(abs(psi[grid > 0]) ** 2) * dx
k_spread = 1 / (2 * sigma)
k_sample = k1 + k_spread * np.linspace(-6, 6, 1201)
weight = np.exp(-0.5 * ((k_sample - k1) / k_spread) ** 2)
T_spectrum = np.sum(weight * step_transmission(k_sample ** 2 / 2, U))
T_spectrum /= np.sum(weight)
# the grid spacing changes R by about one percent of itself
assert abs(T_packet - T_spectrum) < 6e-4

# Oblique incidence: transverse kinetic energy is added on both sides
s = U / E
critical = np.degrees(np.arccos(np.sqrt(s)))
angle = np.radians(30)
T_30 = step_transmission(E * np.cos(angle) ** 2, U)
T_30_lat = lattice_scattering(V_sharp + E * np.sin(angle) ** 2, h, E)[0]
assert abs(T_30_lat - T_30) < 5e-5
R_60 = lattice_scattering(V_sharp + E * np.sin(np.pi / 3) ** 2, h, E)[1]
assert abs(R_60 - 1) < 1e-8
eta = np.arccosh(np.sqrt(E / U))
assert abs(np.exp(-4 * eta) - R_lat) < 2e-5
T_mean = 1 - s - s / 2 * ((1 - np.exp(-2 * eta)) / 2
                          - (1 - np.exp(-6 * eta)) / 6)
nodes, gauss = np.polynomial.legendre.leggauss(16)
T_mean_lat = 0.0
for y, w in zip((nodes + 1) / 2, gauss / 2):
    cos2 = s + (1 - s) * y * y
    T_mean_lat += (w * 2 * (1 - s) * y
                   * lattice_scattering(V_sharp + E * (1 - cos2), h, E)[0])
assert abs(T_mean_lat - T_mean) < 1e-4

# Unequal masses, normal incidence
T_mass = {}
for m_in in (0.5, 2.0):
    T_mass[m_in] = step_transmission(E, U, m_in)
    bonds = np.where(x[:-1] + h / 2 < 0, m_in, 1.0)
    assert abs(lattice_scattering(V_sharp, h, E, bonds)[0]
               - T_mass[m_in]) < 5e-5


# Step spread linearly over a finite width
def ramp_result(width_angstrom, spacing):
    count = int(round(12 / spacing))
    z = spacing * np.arange(-count, count + 1)
    v = U * np.clip(z * BOHR / width_angstrom + 0.5, 0, 1)
    return lattice_scattering(v, spacing, E)


T_ramp = {}
R_previous = R
for width in (2.0, 4.0):
    T_ramp[width], R_ramp, _ = ramp_result(width, 0.02)
    assert abs(T_ramp[width] - ramp_result(width, 0.01)[0]) < 2e-5
    assert R_ramp < R_previous
    R_previous = R_ramp

# Image attraction on the vacuum side, joined continuously at the surface
permittivity = 2.5
image = (permittivity - 1) / (permittivity + 1)
offset = image / (4 * U)


def image_result(z_max, spacing):
    z = spacing * np.arange(-int(round(10 / spacing)),
                            int(round(z_max / spacing)) + 1)
    v = np.where(z > 0, U - image / (4 * (np.maximum(z, 0) + offset)), 0)
    return lattice_scattering(v, spacing, E)


T_image, R_image, _ = image_result(1000, 0.05)
assert abs(T_image - image_result(500, 0.05)[0]) < 5e-5
assert abs(T_image - image_result(500, 0.025)[0]) < 5e-5
assert R_image < R

# Other step heights, thermal energy and one vibrational loss
T_low = step_transmission(E, 0.5 / HARTREE)
T_high = step_transmission(E, 1.5 / HARTREE)
assert abs(lattice_scattering(0.5 * V_sharp, h, E)[0] - T_low) < 5e-5
assert abs(lattice_scattering(1.5 * V_sharp, h, E)[0] - T_high) < 5e-5
temperature = 300.0
kT_eV = const.k * temperature / const.e
T_thermal = step_transmission(E + kT_eV / HARTREE, U)
loss_eV = 0.37
T_loss = step_transmission(E - loss_eV / HARTREE, U)
assert abs(lattice_scattering(V_sharp, h, E - loss_eV / HARTREE)[0]
           - T_loss) < 5e-5

# Chance of reaching the surface without a collision
depth, free_path = 10.0, 10.0
survival = np.exp(-depth / free_path)
slices = 100000
assert abs((1 - depth / free_path / slices) ** slices - survival) < 1e-5

print(f"Kinetic energy inside the film E: {E_EV:.2f} eV")
print(f"Step height U: {U_EV:.2f} eV")
print(f"Kinetic energy beyond the step: {E_EV - U_EV:.2f} eV")
print(f"Wave number k1 inside: {k1 / BOHR:.4f} 1/angstrom")
print(f"Wave number k2 beyond: {k2 / BOHR:.4f} 1/angstrom")
print(f"Ratio k1/k2: {k1 / k2:.5f} (no unit)")
print(f"Wavelength inside: {2 * np.pi / k1 * BOHR:.2f} angstrom")
print(f"Wavelength beyond: {2 * np.pi / k2 * BOHR:.2f} angstrom")
print(f"Reflection amplitude r: {r_amp:.5f} (no unit)")
print(f"Transmission amplitude t: {t_amp:.5f} (no unit)")
print(f"Density ratio t^2: {t_amp ** 2:.5f} (no unit)")
print(f"Current factor k2/k1: {k2 / k1:.5f} (no unit)")
print(f"Reflection R: {R:.5f} (no unit)")
print(f"Transmission T: {T:.5f} (no unit)")
print(f"Transmission T in percent: {100 * T:.2f} %")
print(f"T from lattice Hamiltonian: {T_lat:.5f} (no unit)")
print(f"T for reverse passage, lattice: {T_back:.5f} (no unit)")
print(f"T from moving wave packet: {T_packet:.5f} (no unit)")
print(f"Formula averaged over packet: {T_spectrum:.5f} (no unit)")
print(f"Critical angle: {critical:.2f} degrees")
print(f"T at 30 degrees: {T_30:.4f} (no unit)")
print(f"R at 60 degrees, lattice: {R_60:.4f} (no unit)")
print(f"Isotropic flux average of T: {T_mean:.4f} (no unit)")
print(f"Same average, lattice: {T_mean_lat:.4f} (no unit)")
print(f"Classical isotropic average: {1 - s:.4f} (no unit)")
for width, value in T_ramp.items():
    print(f"T, step spread over {width:.0f} angstrom: {value:.4f} (no unit)")
print(f"Rough fast permittivity of film: {permittivity:.1f} (no unit)")
print(f"Image potential offset: {offset * BOHR:.2f} angstrom")
print(f"T with vacuum-side image potential: {T_image:.4f} (no unit)")
for m_in, value in T_mass.items():
    print(f"T, inner mass {m_in:.1f} electron masses: {value:.4f} (no unit)")
print(f"T for step 0.5 eV: {T_low:.4f} (no unit)")
print(f"T for step 1.5 eV: {T_high:.4f} (no unit)")
print(f"Thermal energy at {temperature:.0f} K: {kT_eV:.4f} eV")
print(f"Change of T when E rises by that: {T_thermal - T:.5f} (no unit)")
print(f"Rough vibrational loss: {loss_eV:.2f} eV")
print(f"T after one such loss: {T_loss:.4f} (no unit)")
print(f"Depth of origin: {depth:.1f} angstrom")
print(f"Rough mean free path: {free_path:.1f} angstrom")
print(f"Collision-free survival: {survival:.4f} (no unit)")
print(f"Survival times T, normal path: {survival * T:.4f} (no unit)")
print("tests ok")
```

Printed output:

```
Kinetic energy inside the film E: 2.00 eV
Step height U: 1.00 eV
Kinetic energy beyond the step: 1.00 eV
Wave number k1 inside: 0.7245 1/angstrom
Wave number k2 beyond: 0.5123 1/angstrom
Ratio k1/k2: 1.41421 (no unit)
Wavelength inside: 8.67 angstrom
Wavelength beyond: 12.26 angstrom
Reflection amplitude r: 0.17157 (no unit)
Transmission amplitude t: 1.17157 (no unit)
Density ratio t^2: 1.37258 (no unit)
Current factor k2/k1: 0.70711 (no unit)
Reflection R: 0.02944 (no unit)
Transmission T: 0.97056 (no unit)
Transmission T in percent: 97.06 %
T from lattice Hamiltonian: 0.97056 (no unit)
T for reverse passage, lattice: 0.97056 (no unit)
T from moving wave packet: 0.96986 (no unit)
Formula averaged over packet: 0.97012 (no unit)
Critical angle: 45.00 degrees
T at 30 degrees: 0.9282 (no unit)
R at 60 degrees, lattice: 1.0000 (no unit)
Isotropic flux average of T: 0.4379 (no unit)
Same average, lattice: 0.4379 (no unit)
Classical isotropic average: 0.5000 (no unit)
T, step spread over 2 angstrom: 0.9825 (no unit)
T, step spread over 4 angstrom: 0.9975 (no unit)
Rough fast permittivity of film: 2.5 (no unit)
Image potential offset: 1.54 angstrom
T with vacuum-side image potential: 0.9978 (no unit)
T, inner mass 0.5 electron masses: 0.8889 (no unit)
T, inner mass 2.0 electron masses: 1.0000 (no unit)
T for step 0.5 eV: 0.9948 (no unit)
T for step 1.5 eV: 0.8889 (no unit)
Thermal energy at 300 K: 0.0259 eV
Change of T when E rises by that: 0.00105 (no unit)
Rough vibrational loss: 0.37 eV
T after one such loss: 0.9456 (no unit)
Depth of origin: 10.0 angstrom
Rough mean free path: 10.0 angstrom
Collision-free survival: 0.3679 (no unit)
Survival times T, normal path: 0.3571 (no unit)
tests ok
```
